**Periodic Gaussian charges and the bias of inverse-length extrapolation**

The program tests the energy E(L) = E_iso − αkq²/(2εL) + C/L³, up to image overlap, with C = 2πkqQ/(3ε). Here q is the charge in units of e, L the cubic cell side, ε the relative permittivity, k = e²/(4πε₀), α the Madelung constant and Q the second radial moment. It asserts that reciprocal-space sums agree with this formula, including overlap, at several widths, and that α agrees with an independent sum over neutral cubes. It also asserts the two-cell bias formula, the negative sign of the bias for 200 randomly chosen cell sets and weights, and the vanishing of the bias for a mixture of concentric Gaussians with Q = 0. For q = 2, a Gaussian width of 0.15 nm and ε = 4, the line through the 1.0 and 1.5 nm cells falls 0.226 eV below the isolated energy of 2.708 eV. A fit that includes the inverse-volume term recovers the isolated energy to about 0.00002 eV. The output also shows that weaker screening at short distance can reverse the sign of the bias.

## Numerical verification

```python
"""
Result under test: a Gaussian charge q (standard deviation s) in a medium of
relative permittivity eps, repeated on a simple cubic lattice of side L with a
neutralizing background and zero mean potential, has the energy
  E(L) = E_iso - alpha k q^2/(2 eps L) + C/L^3 - (exponentially small overlap),
  E_iso = k q^2/(2 sqrt(pi) eps s),  C = 2 pi k q Q/(3 eps),  Q = 3 q s^2.
Fitting a + b/L to two cells gives a - E_iso = -C (L1+L2)/(L1^2 L2^2).
Symbols: k = e^2/(4 pi eps0) in eV nm, Q = second radial moment,
alpha = Madelung constant of the simple cubic lattice with background.
Lengths are in nm and energies in eV; q is in elementary charges.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.special import erfc, gammainc

k = const.e / (4 * np.pi * const.epsilon_0) * 1e9


def integer_norm2(n_max):
    n = np.arange(-n_max, n_max + 1)
    n2 = (n[:, None, None]**2 + n[None, :, None]**2 + n[None, None, :]**2)
    n2 = n2.ravel().astype(float)
    return n2[n2 > 0]


def reciprocal_vectors2(L, width):
    n_max = int(np.ceil(6.5 * L / (2 * np.pi * width))) + 1
    return (2 * np.pi / L)**2 * integer_norm2(n_max)


def lattice_energy(L, width):
    """Energy per cell for k q^2/eps = 1, from Poisson's equation."""
    G2 = reciprocal_vectors2(L, width)
    return 0.5 * np.sum(4 * np.pi * np.exp(-G2 * width**2) / G2) / L**3


def overlap_energy(L, width):
    R = L * np.sqrt(integer_norm2(6))
    return 0.5 * np.sum(erfc(R / (2 * width)) / R)


def line_fit(lengths, energies, weights=None):
    """Return intercept and slope of a + b/L."""
    w = None if weights is None else np.sqrt(weights)
    slope, intercept = np.polyfit(1 / np.asarray(lengths), energies, 1, w=w)
    return intercept, slope


# Madelung constant from one width in the unit cell
w0 = 0.2
alpha = 2 * (1 / (2 * np.sqrt(np.pi) * w0) + 2 * np.pi * w0**2
             - overlap_energy(1.0, w0) - lattice_energy(1.0, w0))

# Independent value: potential at a point charge from neutral cubic cells
face = dblquad(lambda y, x: 1 / np.sqrt(x*x + y*y + 0.25),
               -0.5, 0.5, -0.5, 0.5)[0]
cube_integral = 1.5 * face       # integral of 1/r over a unit cube


def neutral_cube_potential(N):
    points = np.sum(1 / np.sqrt(integer_norm2(N)))
    return points - cube_integral * (2 * N + 1)**2


p20, p40 = neutral_cube_potential(20), neutral_cube_potential(40)
p_limit = (p40 * 81**2 - p20 * 41**2) / (81**2 - 41**2)
alpha_direct = -p_limit + np.pi / 6
assert abs(alpha - alpha_direct) < 2e-6

# Full energy identity at widths other than the one that gave alpha
for width in (0.05, 0.1, 0.15, 0.3, 0.4):
    formula = (1 / (2 * np.sqrt(np.pi) * width) - alpha / 2
               + 2 * np.pi * width**2 - overlap_energy(1.0, width))
    assert abs(lattice_energy(1.0, width) - formula) < 1e-9

# Model parameters
q, s, eps = 2.0, 0.15, 4.0
cells = np.array([1.0, 1.2, 1.5, 2.0])
scale = k * q**2 / eps
E_iso = scale / (2 * np.sqrt(np.pi) * s)


# Isolated energy from the field, and the second moment from the density
def enclosed(r):
    return gammainc(1.5, r**2 / (2 * s**2))


r_end = 20 * s
field = quad(lambda r: enclosed(r)**2 / (2 * r**2), 0, r_end,
             points=[s, 3 * s, 6 * s], limit=200)[0] + 1 / (2 * r_end)
assert abs(scale * field - E_iso) < 1e-7


def density(r):
    return q * np.exp(-r**2 / (2 * s**2)) / (2 * np.pi * s**2)**1.5


Q = quad(lambda r: 4 * np.pi * r**4 * density(r), 0, 12 * s,
         points=[s, 3 * s])[0]
assert abs(Q - 3 * q * s**2) < 1e-8
C = 2 * np.pi * k * q * Q / (3 * eps)
madelung_slope = -alpha * scale / 2

E = np.array([scale * lattice_energy(L, s) for L in cells])
fixed_slope = E - madelung_slope / cells
overlap = scale * overlap_energy(cells[0], s)
assert np.allclose(fixed_slope - E_iso, C / cells**3, atol=2e-5)

# With zero mean potential, the shift term is half the inverse-volume energy
L = cells[0]
V_periodic = 2 * lattice_energy(L, s / np.sqrt(2))
V_isolated = np.sqrt(2 / np.pi) / s
shift_half = 0.5 * scale * (V_periodic - V_isolated + alpha / L)
curvature_half = fixed_slope[0] - E_iso - shift_half
assert abs(shift_half - C / (2 * L**3)) < 2e-5
assert abs(curvature_half - C / (2 * L**3)) < 2e-5


# Two-cell extrapolation against its closed-form bias
def two_cell_bias(coefficient, L1, L2):
    return -coefficient * (L1 + L2) / (L1 * L2)**2


a2, b2 = line_fit(cells[[0, 2]], E[[0, 2]])
bias2 = a2 - E_iso
predicted2 = two_cell_bias(C, cells[0], cells[2])
assert abs(bias2 - predicted2) < 1e-4
u, v = 1 / cells[0], 1 / cells[2]
slope_error = C * (u*u + u*v + v*v)
assert abs(b2 - madelung_slope - slope_error) < 1e-4
a_large, _ = line_fit(cells[[2, 3]], E[[2, 3]])
bias_large = a_large - E_iso
assert abs(bias_large - two_cell_bias(C, cells[2], cells[3])) < 1e-5

# Four cells: line fit, then fit with the inverse-volume term
a4, b4 = line_fit(cells, E)
bias4 = a4 - E_iso
design = np.column_stack([np.ones(4), 1 / cells, 1 / cells**3])
a3, b3, C3 = np.linalg.lstsq(design, E, rcond=None)[0]
assert abs(a3 - E_iso) < 5e-4 and abs(C3 - C) < 1e-3

# Sign and bounds for arbitrary cell sets and positive weights
rng = np.random.default_rng(4)
pool = np.arange(1.2, 3.01, 0.2)
pool_E = np.array([scale * lattice_energy(x, s) for x in pool])
for _ in range(200):
    pick = rng.choice(len(pool), size=4, replace=False)
    a, _ = line_fit(pool[pick], pool_E[pick], rng.uniform(0.2, 5, 4))
    low, high = -2*C / pool[pick].min()**3, -2*C / pool[pick].max()**3
    assert low < a - E_iso < high < 0


# Concentric Gaussian mixtures: the moment, not the width, sets the bias
def mixture_bias(parts, L1, L2):
    energies, isolated = np.zeros(2), 0.0
    for wi, si in parts:
        for wj, sj in parts:
            pair = np.sqrt((si**2 + sj**2) / 2)
            isolated += wi * wj / (2 * np.sqrt(np.pi) * pair)
            energies += wi * wj * np.array(
                [lattice_energy(L1, pair), lattice_energy(L2, pair)])
    return scale * (line_fit([L1, L2], energies)[0] - isolated)


mixed = [(0.6, 0.10), (0.4, 0.20)]
Q_mixed = 3 * q * sum(w * width**2 for w, width in mixed)
C_mixed = 2 * np.pi * k * q * Q_mixed / (3 * eps)
assert abs(mixture_bias(mixed, 1.5, 2.0)
           - two_cell_bias(C_mixed, 1.5, 2.0)) < 1e-5
zero_moment = [(2.0, 0.10), (-1.0, 0.10 * np.sqrt(2))]
bias_zero = mixture_bias(zero_moment, 1.5, 2.0)
assert abs(bias_zero) < 1e-8


# Neglected effect: screening that disappears at short distance
def dispersive_bias(screen_length):
    k2 = 1 / screen_length**2
    factor = k * q**2 * (1 - 1 / eps)
    extra_iso = factor / np.pi * quad(
        lambda G: G**2 * np.exp(-G**2 * s**2) / (k2 + G**2),
        0, 10 / s, limit=200)[0]
    pair_E = []
    for side in cells[[0, 2]]:
        G2 = reciprocal_vectors2(side, s)
        extra = factor * 2 * np.pi / side**3 * np.sum(
            np.exp(-G2 * s**2) / (k2 + G2))
        pair_E.append(scale * lattice_energy(side, s) + extra)
    return line_fit(cells[[0, 2]], pair_E)[0] - E_iso - extra_iso


lam_short, lam_long = 0.05, 0.10
bias_short, bias_long = dispersive_bias(lam_short), dispersive_bias(lam_long)
C_short = 2*np.pi*k*q**2 * (s**2 / eps - (1 - 1/eps) * lam_short**2)
# Tolerance covers exponentially small overlap of screened images
assert abs(bias_short - two_cell_bias(C_short, 1.0, 1.5)) < 1e-3
assert bias_short < 0 < bias_long
lam_reverse = s / np.sqrt(eps - 1)

# Neglected effects when the ions relax
eps_static = 20.0
bias_static = bias2 * eps / eps_static
bulk_modulus, relaxation_volume = 200.0, 0.01       # GPa, nm^3
C_elastic = (bulk_modulus * 1e9 * (relaxation_volume * 1e-27)**2 / 2
             / const.e * 1e27)
bias_elastic = two_cell_bias(C_elastic, cells[0], cells[2])

T = 1200.0
kT = const.k * T / const.e
concentration_factor = np.exp(-bias2 / kT)

print(f"Coulomb constant k = {k:.6f} eV nm")
print(f"charge q = {q:.0f} e; width s = {s:.2f} nm; permittivity = {eps:.0f}")
print(f"Madelung constant alpha = {alpha:.6f} (dimensionless)")
print(f"alpha from neutral cubes = {alpha_direct:.6f} (dimensionless)")
print(f"second radial moment Q = {Q:.4f} e nm^2")
print(f"isolated energy E_iso = {E_iso:.5f} eV")
print(f"Madelung slope = {madelung_slope:.5f} eV nm")
print(f"inverse-volume coefficient C = {C:.5f} eV nm^3")
for side, energy, corrected in zip(cells, E, fixed_slope):
    print(f"L = {side:.1f} nm: periodic energy = {energy:.5f} eV")
    print(f"  after Madelung correction = {corrected:.5f} eV; "
          f"error = {corrected - E_iso:+.5f} eV")
print(f"image overlap energy at 1.0 nm = {overlap:.2e} eV")
print(f"potential-shift half at 1.0 nm = {shift_half:.5f} eV")
print(f"background-curvature half at 1.0 nm = {curvature_half:.5f} eV")
print(f"line fit, 1.0 and 1.5 nm: intercept = {a2:.5f} eV")
print(f"  bias from fit = {bias2:+.5f} eV")
print(f"  bias from closed form = {predicted2:+.5f} eV")
print(f"  fitted slope = {b2:.5f} eV nm")
print(f"  predicted slope error = {slope_error:+.5f} eV nm")
print(f"line fit, 1.5 and 2.0 nm: bias = {bias_large:+.5f} eV")
print(f"line fit, four cells: intercept = {a4:.5f} eV")
print(f"  bias = {bias4:+.5f} eV; slope = {b4:.5f} eV nm")
print(f"three-term fit: intercept = {a3:.5f} eV")
print(f"  slope = {b3:.5f} eV nm; C = {C3:.5f} eV nm^3")
print(f"mixture with Q = 0, 1.5 and 2.0 nm: |bias| = {abs(bias_zero):.1e} eV")
print(f"thermal energy at {T:.0f} K = {kT:.5f} eV")
print(f"concentration factor from two-cell bias = {concentration_factor:.2f}")
print("Neglected effects, for the 1.0 and 1.5 nm line fit:")
print(f"  screening length {lam_short:.2f} nm: total bias "
      f"= {bias_short:+.4f} eV")
print(f"  screening length {lam_long:.2f} nm: total bias "
      f"= {bias_long:+.4f} eV")
print(f"  large-cell limit of sign-reversal screening length = {lam_reverse:.4f} nm")
print(f"  static permittivity {eps_static:.0f}: bias = {bias_static:+.4f} eV")
print(f"  elastic inputs: K = {bulk_modulus:.0f} GPa, "
      f"dV = {relaxation_volume:.2f} nm^3")
print(f"  elastic coefficient = {C_elastic:.4f} eV nm^3")
print(f"  added elastic bias for zero shear modulus = {bias_elastic:+.4f} eV")
print("all good")
```

Output:

```
Coulomb constant k = 1.439965 eV nm
charge q = 2 e; width s = 0.15 nm; permittivity = 4
Madelung constant alpha = 2.837297 (dimensionless)
alpha from neutral cubes = 2.837297 (dimensionless)
second radial moment Q = 0.1350 e nm^2
isolated energy E_iso = 2.70804 eV
Madelung slope = -2.04280 eV nm
inverse-volume coefficient C = 0.20357 eV nm^3
L = 1.0 nm: periodic energy = 0.86880 eV
  after Madelung correction = 2.91160 eV; error = +0.20356 eV
L = 1.2 nm: periodic energy = 1.12351 eV
  after Madelung correction = 2.82585 eV; error = +0.11781 eV
L = 1.5 nm: periodic energy = 1.40649 eV
  after Madelung correction = 2.76836 eV; error = +0.06032 eV
L = 2.0 nm: periodic energy = 1.71209 eV
  after Madelung correction = 2.73349 eV; error = +0.02545 eV
image overlap energy at 1.0 nm = 1.05e-05 eV
potential-shift half at 1.0 nm = 0.10179 eV
background-curvature half at 1.0 nm = 0.10177 eV
line fit, 1.0 and 1.5 nm: intercept = 2.48188 eV
  bias from fit = -0.22617 eV
  bias from closed form = -0.22619 eV
  fitted slope = -1.61308 eV nm
  predicted slope error = +0.42976 eV nm
line fit, 1.5 and 2.0 nm: bias = -0.07917 eV
line fit, four cells: intercept = 2.54350 eV
  bias = -0.16454 eV; slope = -1.68771 eV nm
three-term fit: intercept = 2.70802 eV
  slope = -2.04275 eV nm; C = 0.20353 eV nm^3
mixture with Q = 0, 1.5 and 2.0 nm: |bias| = 5.5e-13 eV
thermal energy at 1200 K = 0.10341 eV
concentration factor from two-cell bias = 8.91
Neglected effects, for the 1.0 and 1.5 nm line fit:
  screening length 0.05 nm: total bias = -0.1510 eV
  screening length 0.10 nm: total bias = +0.0641 eV
  large-cell limit of sign-reversal screening length = 0.0866 nm
  static permittivity 20: bias = -0.0452 eV
  elastic inputs: K = 200 GPa, dV = 0.01 nm^3
  elastic coefficient = 0.0624 eV nm^3
  added elastic bias for zero shear modulus = -0.0694 eV
all good
```
